# Kinetic Monte Carlo of Polaron Hopping with Dilute Single-Site Traps

A trap-limited polaron diffusivity, as needed for instance in an oxidation or layer-growth calculation, can be obtained in more than one way. One is a kinetic Monte Carlo run at every temperature, long enough for trapping and release to come into balance. Another multiplies the trap-free diffusivity by the equilibrium fraction of untrapped polarons. The second costs almost nothing, and what follows shows when it may be used and how large its error is. If a simulation is run all the same, its early part, before trapping and release balance, must be discarded.

## Four sites by hand

Take a ring of four sites with spacing \(a\). Sites 1, 2 and 3 are free, and site 0 is a trap of depth \(E\). A polaron on a free site hops to each of its two neighbours at rate \(w\), whether or not that neighbour is the trap. From the trap it hops to each neighbour at rate \(w/b\), where \(b=e^{E/kT}\). Choose \(b=9\).

In equilibrium the flow between a free site and the trap balances, \(p_{\rm free}\,w=p_{\rm trap}\,w/b\), so the trap has \(b\) times the probability of a free site. The weights are 1, 1, 1 and 9, and the untrapped fraction is \(f=3/12=1/4\).

The total exit rate is \(2w\) on a free site and \(2w/9\) on the trap, so the mean waits are \(0.5/w\) and \(4.5/w\). Let the observation end at \(3/w\), start on site 2, and let the random generator supply exponential numbers of unit mean: 0.8, 1.4, 0.6.

- The first wait is \(0.8\times0.5/w=0.4/w\). A random choice sends the polaron right, to site 3.
- The second wait is \(1.4\times0.5/w=0.7/w\). At time \(1.1/w\) it hops right again, into the trap.
- The third wait is \(0.6\times4.5/w=2.7/w\), which would end at \(3.8/w\), after the observation. This hop is not made.

The recorded displacement is \(+2a\), counted without wrapping around the ring. Making the last hop would record a position that the polaron does not have at time \(3/w\).

Now average over many such walks in equilibrium. The mean hop rate is

\[
2w\left[\frac14+\frac34\cdot\frac19\right]=\frac{2w}{3}.
\]

Both exits of a site are equally likely, so successive steps have no memory of direction and each adds \(a^2\) to the mean square displacement. In one dimension \(\langle X^2\rangle=2Dt\), hence \(D=a^2w/3\). Without the trap \(D_0=a^2w\). The ratio is \(1/3\), whereas \(f=1/4\). The two differ by the factor \(1/(1-c)=4/3\), where \(c=1/4\) is the fraction of sites that are traps. For dilute traps this factor approaches 1.

## The model and the algorithm in general

Consider a simple cubic lattice of \(N\) sites, periodically repeated. A fraction \(c\) of the sites are traps, no two of them adjacent. One polaron moves at a time, without an applied field. Its hop rates to each neighbour are

- \(w\) from a free site to a free site,
- \(s\,w\) from a free site to a trap,
- \(s\,w/b\) from a trap to a free site.

The number \(s\) says how fast a trap is entered. The exit rate follows from detailed balance. With weight 1 per free site and \(b\) per trap,

\[
Z=1-c+cb,\qquad f=\frac{1-c}{Z}.
\]

The algorithm for one walker is as follows.

1. On the current site, add the six rates to obtain the total rate \(\Gamma\).
2. Draw a wait \(-\ln(u)/\Gamma\), with \(u\) uniform between 0 and 1.
3. If the wait passes the end of the time window, record the present position. Otherwise hop to a neighbour, chosen with probability rate\(/\Gamma\), and return to step 1.
4. At the start of the next window, draw a fresh wait.

Step 4 is legitimate because the probability of waiting longer than \(t\) is \(e^{-\Gamma t}\). Given that \(t_1\) has passed, the probability of waiting a further \(t_2\) is \(e^{-\Gamma(t_1+t_2)}/e^{-\Gamma t_1}=e^{-\Gamma t_2}\), the same as for a new wait.

All walkers must be compared at equal time. For \(s=1\) the mean square displacement after a fixed number of hops is the same with and without traps; the traps act through the clock.

## Equal entry rates: the law and its transient

Let \(s=1\). In a short time \(dt\) the polaron hops with probability \(\Gamma\,dt\), and its displacement \(\mathbf R\) becomes \(\mathbf R+a\mathbf e\), with \(\mathbf e\) a unit vector. The square changes by \(2a\,\mathbf R\cdot\mathbf e+a^2\). The six exits have equal rates, so \(\mathbf e\) averages to zero whatever the history, and

\[
\frac{d\langle R^2\rangle}{dt}=a^2\langle\Gamma\rangle .
\]

The mean hop number \(\langle n\rangle\) grows at the rate \(\langle\Gamma\rangle\), so \(\langle R^2\rangle=a^2\langle n\rangle\). Let \(\phi(t)\) be the probability of being untrapped at time \(t\). Since \(\Gamma\) is \(6w\) on a free site and \(6w/b\) on a trap, and \(\langle R^2\rangle=6Dt\) in three dimensions, the momentary diffusivity is

\[
D(t)=\frac16\frac{d\langle R^2\rangle}{dt}
=D_0\left[\phi(t)+\frac{1-\phi(t)}{b}\right],\qquad D_0=a^2w .
\]

A polaron placed on a free site has \(\phi=1\) and starts with \(D_0\). At long times \(\phi\to f\). With \(1-f=cb/Z\),

\[
D=D_0\left[\frac{1-c}{Z}+\frac{c}{Z}\right]=\frac{D_0}{Z}
=D_0\,\frac{f}{1-c}.
\]

Where the traps sit does not enter. At fixed \(c\), \(D/D_0\) is strictly proportional to \(f\) as temperature or depth varies. The factor \(1/(1-c)\) is the contribution of hops out of traps, the second term in the bracket.

There are two limits. If \(cb\ll1\), traps hardly matter and \(D\approx D_0\). If \(cb\gg1\), then \(D\approx D_0e^{-E/kT}/c\), and the trap depth adds to the activation energy of \(D_0\).

## Unequal entry rates

If \(s\ne1\), a free site next to a trap has unequal exits. The polaron then drifts on average towards or away from the trap, and successive hops are correlated. To remove the drift, measure \(x\) in units of \(a\) and replace it by \(u_i=x_i+\chi_i\), with \(\chi\) periodic and chosen so that

\[
\sum_j w_{ij}(u_j-u_i)=0\quad\text{for every site } i .
\]

The argument of the previous section now applies to \(u\), whose square grows at the mean rate \(\langle\sum_jw_{ij}(u_j-u_i)^2\rangle\). Because \(\chi\) is bounded, \(x\) and \(u\) have the same long-time slope.

The equilibrium probability of a site is its weight divided by \(NZ\). Weight times rate is \(w\,g_{ij}\), where \(g=1\) for a bond between free sites and \(g=s\) for a bond to a trap, in both directions. In one direction \(\langle x^2\rangle=2Dt/a^2\). The sum over sites and neighbours counts each bond twice, which cancels the factor \(1/2\), and

\[
D=\frac{D_0\,\sigma}{Z},\qquad
\sigma=\frac1N\sum_{\rm bonds}g\,(\Delta u)^2 .
\]

This is a resistor network: \(g\) is a conductance, \(u\) a potential, and the condition on \(u\) is Kirchhoff's current law. That law also gives \(\sum g\,\Delta u\,\Delta\chi=0\), as one sees by collecting the terms that multiply each \(\chi_i\). Hence one factor \(\Delta u\) may be replaced by \(\Delta x\):

\[
\sigma=\frac1N\sum_{x\text{-bonds}}g\,\Delta u ,
\]

with differences taken along \(+x\).

Now place one trap at the origin of a large lattice. By reflection symmetry \(u=0\) on the trap and \(u=\pm v\) on its neighbours at \(\pm\hat x\). Write \(g=1+(s-1)\) on the trap's bonds. Kirchhoff's law at \(+\hat x\) becomes

\[
\sum_j(u_j-u_i)=(s-1)v,
\]

and at \(-\hat x\) the right side has the opposite sign. Elsewhere it is zero. Since \(x\) itself gives zero on the left, \(\chi\) obeys the same equations. Let \(G\) be the lattice Green function, defined by \(\sum_j[G(\mathbf r_j)-G(\mathbf r)]=-\delta_{\mathbf r,0}\). Then

\[
\chi(\mathbf r)=-(s-1)v\,[G(\mathbf r-\hat x)-G(\mathbf r+\hat x)].
\]

At \(\mathbf r=\hat x\) this reads \(v-1=-(s-1)vK\), with \(K=G(0,0,0)-G(2,0,0)\), so

\[
v=\frac{1}{1+(s-1)K}.
\]

In \(\sigma\), the part with \(g=1\) everywhere gives 1, because \(\Delta\chi\) sums to zero around the periodic cell. The two trap bonds along \(x\) add \(2(s-1)v/N\). Adding the traps independently, which is correct to first order in \(c\), gives

\[
\frac{D}{D_0}=\frac{f}{1-c}\,[1+cA(s)],\qquad
A(s)=\frac{2(s-1)}{1+(s-1)K}.
\]

To find \(K\), note that \(G\) is the time integral of the occupation probability of a trap-free walk with unit rate to each neighbour. Along one axis that probability is \(e^{-2t}I_n(2t)\), with \(I_n\) the modified Bessel function, because \(dI_n(2t)/dt=I_{n-1}(2t)+I_{n+1}(2t)\). With \(I_0(2t)-I_2(2t)=I_1(2t)/t\),

\[
K=\int_0^\infty e^{-6t}\,\frac{I_1(2t)}{t}\,I_0(2t)^2\,dt=0.2098 .
\]

The derivative \(dA/ds=2/[1+(s-1)K]^2\) is positive, so \(A\) lies between \(-2/(1-K)=-2.53\) for \(s\to0\) and \(2/K=9.53\) for \(s\to\infty\). However fast or slow the entry, the correction to this order is a bounded number times \(c\). This is why the untrapped-fraction rule holds for dilute traps in three dimensions. A small \(s\) still lengthens the approach to equilibrium, and at \(s=0\) a free polaron never enters a trap at all.

The ring shows where the rule fails. In one dimension the same current \(I=g\,\Delta u\) passes through every bond, and \(\sum\Delta u=N\). Thus \(\sigma=I=N/\sum(1/g)\), which for two bonds of each kind is \(2s/(1+s)\). This vanishes as \(s\to0\): a trap that is hard to enter blocks the chain, while in three dimensions the polaron goes around it.

Correlation also shows in the hop count. The equilibrium hop rate is \(2w\sum_{\rm bonds}g/(NZ)\). There are \(3N\) bonds, \(6cN\) of them at traps, so the rate is \(6w[1+2c(s-1)]/Z\), and at long times, with the numerator correct to first order in \(c\),

\[
\frac{\langle R^2\rangle}{a^2\langle n\rangle}=\frac{1+cA(s)}{1+2c(s-1)} .
\]

For \(s\neq1\), counting hops therefore does not give the diffusivity.

## A perovskite-like example

Take \(a=0.39\) nm, an attempt frequency of \(10^{13}\) Hz, a hop barrier of 0.25 eV and \(E=0.30\) eV. A lattice of \(25^3\) sites holds 125 traps, so \(c=0.008\). At 700 K, \(kT=0.0603\) eV and \(b=144.5\), hence

\[
Z=0.992+0.008\times144.5=2.148,
\]

\[
f=\frac{0.992}{2.148}=0.462,\qquad \frac{D}{D_0}=\frac1{2.148}=0.466 .
\]

The free hop rate is \(w=1.585\times10^{11}\) s\(^{-1}\), so \(D_0=a^2w=2.41\times10^{-4}\) cm²/s and \(D=1.12\times10^{-4}\) cm²/s. For dilute carriers the Einstein relation \(\mu=eD/kT\) gives a mobility of \(1.9\times10^{-3}\) cm²/Vs.

In the simulation 5000 walkers start on free sites. At 700 K and \(s=1\), \(D/D_0\) in successive windows is 0.96 up to 6.3 ps, 0.84 up to 63 ps, 0.57 up to 315 ps and 0.466 up to 1577 ps. These are averages, window by window, of the transient \(D(t)\) derived above. These windows are discarded, and eight further windows of length \(40/w\) are averaged:

| \(T\) (K) | \(f\), formula | \(f\), simulated | \(D/D_0\), formula | \(D/D_0\), simulated |
|---|---|---|---|---|
| 500 | 0.105 | 0.104 ± 0.002 | 0.106 | 0.107 ± 0.002 |
| 700 | 0.462 | 0.461 ± 0.003 | 0.466 | 0.456 ± 0.003 |
| 1000 | 0.792 | 0.791 ± 0.002 | 0.799 | 0.790 ± 0.004 |

The uncertainties are standard errors between walkers, and the tests accept deviations of up to four of them. The simulated \(D/D_0\) is low by 2.9 standard errors at 700 K and by 2.4 at 1000 K, which is more than one would like. The quantity \(\langle R^2\rangle/(a^2\langle n\rangle)\), which must be 1 here, came out as 0.988 and 0.990. Dividing by it, which amounts to counting hops, gives 0.462 and 0.798. Much of the shortfall thus lies in the sampled squares of the displacements; I take it for sampling noise, though a longer run would be needed to show this.

The simulation therefore confirms the law to about 2 %, too coarse to see the factor \(1/(1-c)\). A sharper test uses the master equation: a density wave whose phase advances by a small \(k\) per hop along \(x\) decays at the rate \(Dk^2/a^2\). For eight random traps among \(10^3\) sites, its lowest decay rate and the law both give \(D/D_0=0.465528\).

For unequal entry, take a Marcus rate with reorganization energy \(\lambda=1.0\) eV, four times the hop barrier; this neglects the lowering of the barrier by electronic coupling. The barrier into the trap is \((\lambda-E)^2/4\lambda=0.1225\) eV, which is 0.1275 eV below the free one, so \(s=e^{0.1275/0.0603}=8.28\) at 700 K. Then \(A=5.76\), and \(D/D_0\) rises by 4.6 % to 0.487. The simulation gives 0.485 ± 0.003. The hop-count ratio is 0.937 by formula and 0.936 in the simulation. With one trap among \(10^3\) sites, the master equation gives \(A=5.77\).

## What a real oxide changes

The parameters are round values in the rough regime of hole polarons on the iron sublattice of LaFeO₃-like perovskites, and the traps stand for neutral substituents on that sublattice. A charged dopant breaks the single-site assumption. With a rough relative permittivity of 20, a site next to a charged trap is bound by about 0.18 eV. At 700 K the six such sites together carry 0.89 of the trap's own weight, and counting them as bound, with all sites farther out taken as unaffected, lowers the untrapped fraction from 0.46 to 0.30. The attraction reaches further still: if the next twelve sites are counted too, the fraction is 0.22. If instead the sites farther out keep their own Coulomb weight but count as untrapped, the fraction comes out higher. The value thus depends on where one draws the line, and a charged trap has no sharply defined untrapped fraction. Strontium on the lanthanum site is also charged, but it lies off the iron sublattice and attracts a polaron to any of the eight iron sites around it. The single-site model should not be applied to it either.

Trap filling matters when polarons are as numerous as traps. If each site holds at most one polaron, the untrapped fraction at 500 K is 0.106 for \(10^{-4}\) polarons per site, close to the dilute value, but 0.36 for \(10^{-2}\). In layer growth, where a density gradient drives the flux, \(D_0\) must then be multiplied not by this fraction but by the derivative of the untrapped density with respect to the total density, which is about 0.74 at \(10^{-2}\). For few polarons the two agree. At the lower density, the repulsion at the mean polaron distance is about 0.009 eV, small beside \(kT\).

The untrapped fraction is sensitive to the trap depth. At 700 K, with everything else fixed, a depth larger or smaller by 0.05 eV gives an untrapped fraction of 0.27 or 0.66. Beside this, the 4.6 % from the entry rate is minor. For neutral, dilute traps and few polarons, effort is better spent on the trap depth than on a longer simulation. The numerical output below lists the remaining values, among them an estimate ("quantum lattice") of the factor by which quantized lattice vibrations raise the hop rate \(w\) through its exponent; their smaller effect on the prefactor is left out.

## Values computed for the example and the checks

```
spacing 0.39 nm, attempt frequency 1.0e+13 Hz
hop barrier 0.25 eV, trap depth 0.30 eV
lattice 25^3 sites, 125 traps, trap fraction 0.0080
walkers 5000, equilibration 250/w, measurement 8 windows of 40/w
master equation, 8 traps in 10^3, s=1: D/D0 0.465528, law 0.465528
K = 0.209842; A(0) = -2.531, A(infinity) = 9.531
s=0.100: A from master equation -2.220, formula -2.219
s=8.279: A from master equation 5.771, formula 5.760
s=100.000: A from master equation 9.122, formula 9.093
T=500 K: kT 0.04309 eV, b 1056.49, w 3.021e+10 1/s
  untrapped fraction: formula 0.1050, KMC 0.1039 +- 0.0018
  D/D0: formula 0.1059, KMC 0.1067 +- 0.0020
  <R^2>/(a^2 <n>) 1.0131, hops per walker 499
  D0 4.595e-05 cm2/s, D 4.865e-06 cm2/s
  mobility: no traps 1.066e-03, with traps 1.129e-04 cm2/Vs
T=700 K: kT 0.06032 eV, b 144.51, w 1.585e+11 1/s
  untrapped fraction: formula 0.4618, KMC 0.4614 +- 0.0027
  D/D0: formula 0.4655, KMC 0.4564 +- 0.0031
  <R^2>/(a^2 <n>) 0.9882, hops per walker 1641
  D0 2.411e-04 cm2/s, D 1.122e-04 cm2/s
  mobility: no traps 3.997e-03, with traps 1.861e-03 cm2/Vs
  window 0.0-6.3 ps: D/D0 0.960 +- 0.013
  window 6.3-63.1 ps: D/D0 0.842 +- 0.011
  window 63.1-315.4 ps: D/D0 0.574 +- 0.009
  window 315.4-1577.1 ps: D/D0 0.466 +- 0.006
T=1000 K: kT 0.08617 eV, b 32.50, w 5.496e+11 1/s
  untrapped fraction: formula 0.7923, KMC 0.7909 +- 0.0020
  D/D0: formula 0.7987, KMC 0.7902 +- 0.0035
  <R^2>/(a^2 <n>) 0.9899, hops per walker 2738
  D0 8.360e-04 cm2/s, D 6.677e-04 cm2/s
  mobility: no traps 9.701e-03, with traps 7.748e-03 cm2/Vs
Marcus entry, 700 K, s=8.279: D/D0 formula 0.4870, KMC 0.4849 +- 0.0026
  untrapped fraction KMC 0.4604 +- 0.0026
  <R^2>/(a^2 <n>): formula 0.9370, KMC 0.9358
Neglected effects (relative permittivity 20, rough):
  Coulomb energy one site from a charged trap 0.185 eV
  500 K: Marcus entry changes D by 6.0 %, quantum lattice: w x 1.115
    charged trap: shell/trap weight 0.41, untrapped fraction 0.073
    untrapped fraction at 1e-4 and 1e-2 polarons per site: 0.1061, 0.3637
  700 K: Marcus entry changes D by 4.6 %, quantum lattice: w x 1.041
    charged trap: shell/trap weight 0.89, untrapped fraction 0.302
    untrapped fraction at 1e-4 and 1e-2 polarons per site: 0.4635, 0.6193
  1000 K: Marcus entry changes D by 3.2 %, quantum lattice: w x 1.014
    charged trap: shell/trap weight 1.57, untrapped fraction 0.585
    untrapped fraction at 1e-4 and 1e-2 polarons per site: 0.7927, 0.8281
  repulsion at mean distance, 1e-4 per site: 0.0086 eV
  700 K, depth +0.05 / -0.05 eV: untrapped fraction 0.272 / 0.663
```
